# Building any N-mode unitary from two-mode interferometers: two constructive derivations

## Definitions and conventions

Consider $N\ge 2$ guided modes of one frequency in a linear, passive, lossless circuit without feedback loops. The column of input amplitudes $a$ is turned into the column of output amplitudes $b=Ua$. In a product of matrices the rightmost factor is therefore the element that light meets first. Phases are understood modulo $2\pi$.

For quantum light the same relation holds between the annihilation operators, $b_k=\sum_j U_{kj}a_j$. With $[a_j,a_l^\dagger]=\delta_{jl}$,
$$[b_k,b_l^\dagger]=\sum_j U_{kj}U_{lj}^*=(UU^\dagger)_{kl},$$
so the output operators describe independent modes precisely when $UU^\dagger=1$. Inverting the relation gives $a_j^\dagger=\sum_k U_{kj}b_k^\dagger$. Any state of many photons is a superposition of products of the $a_j^\dagger$ acting on the vacuum, so $U$ fixes its output as well. It is enough to build the matrix $U$.

The two-mode element is a Mach–Zehnder interferometer: two 50:50 couplers
$$C=e^{i\pi\sigma_x/4}=\frac{1}{\sqrt2}\begin{pmatrix}1&i\\ i&1\end{pmatrix},$$
an external phase $\varphi$ on the upper input, and an internal phase $2\theta$ on the upper arm. The upper mode is the one with the lower number. Multiplying out the part without $\varphi$,
$$C\begin{pmatrix}e^{2i\theta}&0\\0&1\end{pmatrix}C=\frac12\begin{pmatrix}e^{2i\theta}-1&i(e^{2i\theta}+1)\\ i(e^{2i\theta}+1)&1-e^{2i\theta}\end{pmatrix}.$$
Since $e^{2i\theta}-1=2ie^{i\theta}\sin\theta$ and $e^{2i\theta}+1=2e^{i\theta}\cos\theta$, a factor $ie^{i\theta}$ comes out. The external phase multiplies the first column:
$$M(\theta,\varphi)=ie^{i\theta}\begin{pmatrix}e^{i\varphi}\sin\theta&\cos\theta\\ e^{i\varphi}\cos\theta&-\sin\theta\end{pmatrix}.\tag{1}$$
The fraction of power that crosses to the other mode is $\cos^2\theta$. At $\theta=0$ all light crosses. At $\theta=\pi/2$, $\varphi=\pi$ the prefactor is $-1$ and the matrix is $\mathrm{diag}(-1,-1)$, so $M=1$.

**Statement.** For every unitary $U$ there are settings such that
$$U=D\,M_KM_{K-1}\cdots M_1,\qquad K=\frac{N(N-1)}2,\tag{2}$$
where each $M_k$ has the form (1) on two neighbouring modes and the identity on the others, and $D$ is a diagonal matrix of $N$ phases. Some $M_k$ may be set to the identity.

## First derivation: removing matrix elements one at a time

Multiply a matrix from the right by $M^\dagger$ acting on columns $m$ and $m+1$. From (1),
$$M^\dagger=-ie^{-i\theta}\begin{pmatrix}e^{-i\varphi}\sin\theta&e^{-i\varphi}\cos\theta\\ \cos\theta&-\sin\theta\end{pmatrix}.$$
A row with entries $(u,v)$ in these columns acquires
$$u'=-ie^{-i\theta}(ue^{-i\varphi}\sin\theta+v\cos\theta),\qquad v'=-ie^{-i\theta}(ue^{-i\varphi}\cos\theta-v\sin\theta).\tag{3}$$

Suppose first that $u$ and $v$ are both nonzero, and let $r=\sqrt{|u|^2+|v|^2}$. Choose
$$\sin\theta=\frac{|v|}r,\qquad\cos\theta=\frac{|u|}r,\qquad\varphi=\arg u-\arg v+\pi.\tag{4}$$
Then $ue^{-i\varphi}=-|u|e^{i\arg v}$, and (3) becomes
$$u'=-ie^{-i\theta}e^{i\arg v}\,\frac{-|u||v|+|v||u|}r=0,$$
$$v'=-ie^{-i\theta}e^{i\arg v}\,\frac{-|u|^2-|v|^2}r=i\,r\,e^{i(\arg v-\theta)}.\tag{5}$$
If $u=0$, nothing has to be removed and $M=1$ is used. If $v=0$ but $u\ne0$, full crossing, $\theta=0$, moves the whole amplitude to column $m+1$. Every case is covered.

Apply this to the last row of $U$, with the column pairs $(1,2),(2,3),\dots,(N-1,N)$ in turn. Each step clears the last-row entry in the left column of its pair, and the later steps for this row do not touch that column again. After $N-1$ steps the last row is $(0,\dots,0,e^{i\alpha})$. The modulus of its final entry is 1 because multiplication by a unitary matrix preserves the norm of a row.

The matrix is still unitary, so its last column also has norm 1. The entry $e^{i\alpha}$ already supplies this norm, hence all other entries of the column vanish. What remains is an $(N-1)\times(N-1)$ unitary block next to the phase $e^{i\alpha}$.

Repeat the procedure on the last row of that block with the pairs $(1,2),\dots,(N-2,N-1)$, and so on. In the finished rows these columns contain zeros, and mixing zeros gives zeros, so earlier work survives. The number of steps is
$$(N-1)+(N-2)+\dots+1=\frac{N(N-1)}2=K.$$
The end is a $1\times1$ unitary, which is a phase. Thus $UM_1^\dagger M_2^\dagger\cdots M_K^\dagger=D$. Multiplying from the right by $M_K$, then $M_{K-1}$, down to $M_1$, gives (2).

### The three-mode Fourier interferometer

Take $U_{jk}=e^{2\pi i(j-1)(k-1)/3}/\sqrt3$ with $j,k=1,2,3$. All entries have modulus $0.5774$, and the last row has phases $0^\circ$, $240^\circ$, $120^\circ$.

*Step 1, modes 1 and 2.* The moduli are equal, so $\theta_1=45^\circ$. By (4), $\varphi_1=0^\circ-240^\circ+180^\circ=-60^\circ$, or $300^\circ$. By (5) the second entry becomes $0.8165$ in modulus, with phase $90^\circ+240^\circ-45^\circ=285^\circ$. This is $0.2113-0.7887i$.

*Step 2, modes 2 and 3.* Now $\tan\theta_2=0.5774/0.8165=0.7071$, so $\theta_2=35.264^\circ$, and $\varphi_2=285^\circ-120^\circ+180^\circ=345^\circ$. The last entry has modulus 1 and phase $90^\circ+120^\circ-35.264^\circ=174.736^\circ$, which is the output phase of mode 3.

*Step 3, modes 1 and 2.* The second row is now $(0.5000-0.5000i,\;-0.2959+0.6422i,\;0)$. Both nonzero entries have modulus $0.7071$, and their phases are $315^\circ$ and $114.736^\circ$. Hence $\theta_3=45^\circ$ and $\varphi_3=315^\circ-114.736^\circ+180^\circ=380.264^\circ$, or $20.264^\circ$. The output phase of mode 2 is $90^\circ+114.736^\circ-45^\circ=159.736^\circ$.

The first row shows unitarity at work. Before step 3 its first two entries have modulus $0.7071$ and phases $-105^\circ$ and $234.736^\circ$. Subtracting $\varphi_3$ from the first phase gives $-125.264^\circ$, which is the same direction as $234.736^\circ$. In (3) the two terms of $v'$ therefore cancel, although step 3 was chosen to clear the second row. The terms of $u'$ add up to modulus 1 with phase $-90^\circ-45^\circ+234.736^\circ=99.736^\circ$, the output phase of mode 1.

The rebuilt circuit differs from $U$ by at most $4.4\times10^{-16}$ in any entry. A photon entering mode 1 leaves each output with probability $0.3333$.

## Second derivation: following the light to one output

The second route starts from the circuit. Send light through a chain $W=M_{N-1}\cdots M_2M_1$, in which $M_k$ now acts on modes $k$ and $k+1$ with settings $\theta_k,\varphi_k$. The aim is to give the last row of $W$, with entries $w_j$, the values of the last row of $U$ up to a common phase.

Light entering mode $j\ge2$ first meets $M_{j-1}$, at its lower port. If it leaves through the upper port it is in mode $j-1$, which no later element of the chain touches, and it cannot reach output $N$. It must leave through the lower port and then cross from upper to lower in each of $M_j,\dots,M_{N-1}$. There is one path, and its amplitude is the product of the corresponding elements of (1):
$$w_j=\left(-ie^{i\theta_{j-1}}\sin\theta_{j-1}\right)\prod_{k=j}^{N-1}ie^{i(\theta_k+\varphi_k)}\cos\theta_k.\tag{6}$$
For $j=1$ the bracket is replaced by 1, and for $j=N$ the product is empty.

### Matching the moduli

Let $S_m=\sum_{j\le m}|U_{Nj}|^2$, with $S_0=0$. Unitarity gives $S_N=1$. Choose $\theta_m$ between $0$ and $\pi/2$ such that
$$\cos^2\theta_m=\frac{S_m}{S_{m+1}}\tag{7}$$
when $S_{m+1}\neq0$, and choose it freely otherwise. Then
$$\prod_{k=m}^{N-1}\cos^2\theta_k=S_m.$$
If no denominator vanishes, this follows because neighbouring factors cancel and $S_N=1$. If one does vanish, then $S_m=0$. The largest $q$ with $S_q=0$ then gives $\cos\theta_q=0$, and this factor is in the product, so both sides are zero.

For $j\ge2$ and $S_j\ne0$, equation (6) now yields
$$|w_j|^2=\sin^2\theta_{j-1}\,S_j=\left(1-\frac{S_{j-1}}{S_j}\right)S_j=S_j-S_{j-1}=|U_{Nj}|^2.$$
If $S_j=0$, both sides vanish. For $j=1$, $|w_1|^2=S_1=|U_{N1}|^2$.

### Matching the phases

Let $\beta_j=\arg U_{Nj}$, with any value chosen where the entry is zero. We require $\arg w_j=\beta_j-\alpha$, where $\arg w_j$ stands for the total phase of the factors in (6). For $j=N$ that phase is $\theta_{N-1}-\pi/2$, so
$$\alpha=\beta_N+\frac\pi2-\theta_{N-1}.\tag{8}$$
Subtract the condition for $j+1$ from that for $j$. The crossings in $M_{j+1},\dots,M_{N-1}$ are common to both and drop out. For $j\ge2$,
$$\beta_j-\beta_{j+1}=\left(\theta_{j-1}-\frac\pi2\right)+\left(\frac\pi2+\theta_j+\varphi_j\right)-\left(\theta_j-\frac\pi2\right),$$
and for $j=1$ the first bracket is absent. Hence
$$\varphi_1=\beta_1-\beta_2+\pi,\qquad \varphi_j=\beta_j-\beta_{j+1}-\theta_{j-1}-\frac\pi2\quad(j\ge2),\tag{9}$$
where $-\pi$ has been replaced by the equivalent $+\pi$ in $\varphi_1$. A solution therefore exists for any row of norm 1.

### Peeling off the chain

We now have $U_{Nj}=e^{i\alpha}w_j$. Let $V=UW^\dagger$. The rows of $W$ are orthonormal, so the last row of $V$ is $(0,\dots,0,e^{i\alpha})$. For $j<N$ the last column is
$$V_{jN}=\sum_lU_{jl}w_l^*=e^{i\alpha}\sum_lU_{jl}U_{Nl}^*=0,$$
because different rows of $U$ are orthogonal. Thus $U=VW$, where $V$ consists of an $(N-1)\times(N-1)$ unitary block and a phase. The block is treated in the same way with a chain one element shorter, until one mode is left. Chains of $N-1,N-2,\dots,1$ interferometers give $K$ elements, and the collected phases form $D$. This is (2) again.

For the three-mode Fourier matrix, $S_1=1/3$, $S_2=2/3$, $S_3=1$. Equation (7) gives crossing powers $1/2$ and $2/3$, as found before. Equation (9) gives $\varphi_1=300^\circ$ and $\varphi_2=240^\circ-120^\circ-45^\circ-90^\circ=-15^\circ$, or $345^\circ$. Equation (8) gives $\alpha=120^\circ+90^\circ-35.264^\circ=174.736^\circ$. The whole first chain follows from the original last row, without any intermediate matrix.

For an $N$-mode Fourier matrix all $|U_{Nj}|^2$ equal $1/N$, so the first chain has crossing powers $m/(m+1)$. The last of them, $(N-1)/N$, approaches full crossing as $N$ grows.

## What each derivation assumes

Both derivations need a two-mode element with every splitting ratio and every relative phase, and both reduce $N$ modes to $N-1$. They use unitarity at different points.

In the first, the choice (4), together with the separate settings for vanishing entries, works for any pair of complex numbers, so the entries below the diagonal can be removed from any square matrix. Unitarity enters afterwards: orthogonality of the rows clears the entries above the diagonal, and their unit norm gives the diagonal entries modulus 1. A random non-unitary $4\times4$ matrix confirms the distinction: after all steps the largest entry below the diagonal was $9.5\times10^{-16}$, while the largest above it was $1.50$. Such a matrix cannot equal a product of lossless elements, since that product is unitary.

In the second, unitarity enters at once. Because the row has norm 1, the choice (7) reproduces its moduli, and the orthogonality of rows separates off the last mode. This route also assumes the chain layout, which gives each input a single path to output $N$. In return it gives the settings of a whole chain directly in closed form, whereas the first route, as carried out above, reads each setting from the updated row.

Where all entries concerned are nonzero, the settings agree. By (5), the left entry at step $m\ge2$ has modulus $\sqrt{S_m}$ and phase $\pi/2+\beta_m-\theta_{m-1}$. Putting this into (4) gives $\cos^2\theta_m=S_m/S_{m+1}$, which is (7), and $\varphi_m=\beta_m-\beta_{m+1}-\theta_{m-1}+3\pi/2$, which is (9) modulo $2\pi$. Where entries vanish, some settings are free, and different choices are compensated by later settings and by the output phases. For $U=1$ the first route sets every interferometer to the identity.

### Ideal couplers

Both derivations assume 50:50 couplers. Let each coupler instead be $e^{i\kappa\sigma_x}$, with $\cos\kappa$ on the diagonal and $i\sin\kappa$ off it. Without the external phase, the crossing amplitude is
$$i\sin\kappa\cos\kappa\,(e^{2i\theta}+1)=ie^{i\theta}\sin2\kappa\cos\theta.$$
The crossing power then cannot exceed $\sin^22\kappa$. In the triangular mesh, elements after the first chain do not touch mode $N$, so the moduli of the last row fix the crossing powers (7) whenever $S_{m+1}\ne0$. If one of them exceeds $\sin^22\kappa$, this mesh cannot produce $U$. The three-mode Fourier matrix requires $\sin^22\kappa\ge2/3$. This bound is for two couplers with the same $\kappa$. If they have different values $\kappa_1,\kappa_2$ between $0$ and $\pi/2$, the crossing power lies between $\sin^2(\kappa_1-\kappa_2)$ and $\sin^2(\kappa_1+\kappa_2)$, so zero crossing, and with it the identity setting, is lost as well.

### Depth

Label an interferometer by the row $r$ it clears and its upper mode $m$, with $1\le m\le r-1$, and place it in layer $m+2(N-r)$. Its predecessor in the same row lies one layer earlier. Those of row $r+1$ that share a mode with it have upper mode at most $m+1$, hence layer at most $m+1+2(N-r-1)$, again one earlier. Rows cleared before that lie earlier still. Two elements in the same layer have upper modes at least two apart and do not overlap. The largest layer number in row $r$ is $2N-1-r$, which is greatest for $r=2$, so the mesh fits into $2N-3$ layers.

### Can fewer elements suffice?

For particular matrices they can; the identity needs none. For almost every $U$ they cannot, even if the two-mode elements may join any two modes. To see this, take $K'$ arbitrary two-mode unitaries and any number of single-mode phases. The case $N=2$ of (2) writes any two-mode unitary as output phases times $M(\theta,\varphi)$. Starting at the input, absorb the phases in front of each element into it, split it in this way, and pass the new phases on. At the end each element keeps two parameters and $N$ phases stand at the output, at most $N+2K'$ parameters in all.

An $N\times N$ unitary has $N^2$ real parameters: $2N^2$ real numbers, less $N$ normalization conditions and $N(N-1)$ real orthogonality conditions. If $K'<N(N-1)/2$, then $N+2K'<N^2$. A smooth map from fewer dimensions covers a set of measure zero, and there are finitely many layouts with $K'$ elements, so together they also miss almost every unitary.

A numerical rank calculation for four modes agrees with this count. In the triangular mesh, six interferometers with four output phases have 16 parameters, all independent at the generic settings tested. If the first element is left out and the other five are general two-mode elements, there are 24 parameters with the output phases, of which 14 are independent, two short of the required 16. Other layouts of five elements can have fewer independent parameters, but by the count above never more than 14. The construction itself was tested on 51 unitaries with 2 to 10 modes. The largest error in any rebuilt matrix entry was $8.3\times10^{-16}$, as listed in the numerical output.

## Calculated quantities

```
Three-mode Fourier interferometer (matrix entries: no unit)
Matrix after 0 nulling steps:
    0.5774+0.0000i    0.5774+0.0000i    0.5774+0.0000i
    0.5774+0.0000i   -0.2887+0.5000i   -0.2887-0.5000i
    0.5774+0.0000i   -0.2887-0.5000i   -0.2887+0.5000i
Matrix after 1 nulling steps:
   -0.1830-0.6830i    0.3943-0.1057i    0.5774+0.0000i
    0.5000-0.5000i   -0.2887-0.2887i   -0.2887-0.5000i
    0.0000+0.0000i    0.2113-0.7887i   -0.2887+0.5000i
Matrix after 2 nulling steps:
   -0.1830-0.6830i   -0.4082-0.5774i    0.0000+0.0000i
    0.5000-0.5000i   -0.2959+0.6422i    0.0000+0.0000i
    0.0000+0.0000i    0.0000+0.0000i   -0.9958+0.0918i
Matrix after 3 nulling steps:
   -0.1691+0.9856i    0.0000+0.0000i    0.0000+0.0000i
    0.0000+0.0000i   -0.9381+0.3464i    0.0000+0.0000i
    0.0000+0.0000i    0.0000+0.0000i   -0.9958+0.0918i
Interferometers in the order met by the light:
  M1 modes 1,2: theta = 45.000 deg, internal phase 2 theta = 90.000 deg,
     external phase phi = 300.000 deg, crossing power = 0.5000
  M2 modes 2,3: theta = 35.264 deg, internal phase 2 theta = 70.529 deg,
     external phase phi = 345.000 deg, crossing power = 0.6667
  M3 modes 1,2: theta = 45.000 deg, internal phase 2 theta = 90.000 deg,
     external phase phi = 20.264 deg, crossing power = 0.5000
Output phase of mode 1: 99.736 deg
Output phase of mode 2: 159.736 deg
Output phase of mode 3: 174.736 deg
Largest rebuilding error, example: 4.4e-16
Output probabilities, photon into mode 1: 0.3333 0.3333 0.3333
Layers in the three-mode mesh: 3
General tests
Unitaries tested: 51 (45 random), modes 2 to 10
Largest rebuilding error, all tests: 8.3e-16
Non-unitary 4x4 matrix: largest entry below diagonal 9.5e-16, above 1.50
Four modes, 6 interferometers: mesh parameters 16, independent 16
Four modes, 6 general two-mode elements: parameters 28, independent 16
Four modes, 5 general two-mode elements: parameters 24, independent 14
```
